# Quenching of spin-orbit coupling by the bond in TlH and HI

A free thallium atom has one electron in its 6p shell, and spin-orbit coupling lets this electron settle in the low-lying $p_{1/2}$ level. An iodine atom has one hole in its 5p shell and is also stabilised, though by less. When either atom binds hydrogen, the p orbital pointing along the bond becomes different in energy from the two perpendicular ones. The molecule is a closed shell, and spin-orbit coupling no longer acts on it in first order. The separated atoms therefore keep a stabilisation that the molecule largely loses, and the bond is weakened. How large is the net loss, and how much does the molecule recover by mixing σ and π orbitals?

## 1. The free atom

Take a p shell with a common radial function for its three orbitals and the spin-orbit operator $\zeta\,\mathbf l\cdot\mathbf s$, with $\mathbf l$ and $\mathbf s$ in units of $\hbar$ and $\zeta>0$. Write

$$\mathbf l\cdot\mathbf s=l_zs_z+\tfrac12(l_+s_-+l_-s_+).$$

This operator conserves $m_j=m_l+m_s$. Label the states by $m_l$ and the spin direction. The state $|1\uparrow\rangle$ is alone at $m_j=\tfrac32$, and its energy is $\zeta\cdot1\cdot\tfrac12=\zeta/2$.

At $m_j=\tfrac12$ there are two states, $|0\uparrow\rangle$ and $|1\downarrow\rangle$. Their diagonal elements are $0$ and $-\zeta/2$. Since $l_+|0\rangle=\sqrt2\,|1\rangle$ and $s_-|\!\uparrow\rangle=|\!\downarrow\rangle$, the coupling is $\tfrac12\sqrt2\,\zeta=\zeta/\sqrt2$. The block is

$$\begin{pmatrix}0&\zeta/\sqrt2\\ \zeta/\sqrt2&-\zeta/2\end{pmatrix},\qquad E^2+\tfrac12\zeta E-\tfrac12\zeta^2=(E+\zeta)(E-\tfrac12\zeta)=0 .$$

Time reversal gives the same energies for negative $m_j$. So there are two states at $-\zeta$ ($p_{1/2}$) and four at $+\zeta/2$ ($p_{3/2}$), and their sum is zero.

Let $A$ be the lowering of the atomic ground state by spin-orbit coupling.

- For $p^1$ the electron sits at $-\zeta$, so $A=\zeta$.
- For $p^5$ one electron is missing from the full shell. The full shell has spin-orbit energy zero, and removing an electron from $p_{3/2}$ leaves $-\zeta/2$, so $A=\zeta/2$.

Electron repulsion does not alter this count. The six states of a single electron or a single hole form one term, $^2P$, and a spin-independent, spherically symmetric repulsion shifts them all equally.

## 2. An axial field alone

Before introducing a bond, put the atom in a field that separates σ ($m_l=0$) from π ($m_l=\pm1$). The direction of the splitting matters.

For the electron of $p^1$, let σ lie at zero and π at $+\Delta$, with $\Delta\ge0$. The $m_j=\tfrac12$ block becomes

$$\begin{pmatrix}0&\zeta/\sqrt2\\ \zeta/\sqrt2&\Delta-\zeta/2\end{pmatrix}.$$

Its lowest level, written as $-f$, obeys $(-f)(-f-\Delta+\zeta/2)=\zeta^2/2$, that is,

$$f\,(f+x)=\tfrac12\zeta^2,\qquad x=\Delta-\tfrac12\zeta .$$

For the hole of $p^5$, let σ lie at zero and π at $-\Delta$, so that the hole prefers σ. The energy of five electrons is the sum of all six levels minus the level left empty. That sum does not depend on $\zeta$, so the stabilisation equals the upward shift $f$ of the highest level. The π diagonal element is now $-\Delta-\zeta/2$, and $f(f+\Delta+\zeta/2)=\zeta^2/2$.

Both cases are covered by a sign $s$, with $s=-1$ for $p^1$ and $s=+1$ for $p^5$:

$$f=\tfrac12\left[\sqrt{x^2+2\zeta^2}-x\right],\qquad x=\Delta+\tfrac12s\zeta .$$

The $m_j=\tfrac32$ level does not interfere. For the electron it lies at $\Delta+\zeta/2>0$, above $-f$. For the hole it lies at $\zeta/2-\Delta$, which equals $f$ at $\Delta=0$. As $\Delta$ grows it falls with slope $-1$, whereas

$$\frac{df}{dx}=\frac12\left(\frac{x}{\sqrt{x^2+2\zeta^2}}-1\right)$$

lies between $-1$ and $0$. The level $f$ therefore stays on top.

The same derivative shows that $f$ decreases steadily with the field. At $\Delta=0$ the square root is $\tfrac32\zeta$ in both cases, which gives $f=\zeta$ for the electron and $f=\zeta/2$ for the hole, as in the free atom. For $\Delta\gg\zeta$ one has $f\approx\zeta^2/(2\Delta)$. This is the quenching: a first-order energy is replaced by a second-order one.

With $\zeta=0.6$ eV the formula gives the following stabilisations.

| $\Delta$ (eV) | σ electron (eV) | σ hole (eV) |
|---|---|---|
| 0 | 0.600 | 0.300 |
| 0.6 | 0.300 | 0.168 |
| 1.2 | 0.168 | 0.112 |
| 3.0 | 0.065 | 0.054 |
| 6.0 | 0.031 | 0.028 |

The value 0.168 eV appears twice because $x$ is the same for an electron at $\Delta+\zeta$ and a hole at $\Delta$.

A field of the opposite sign would not quench completely. If π lay far below σ, a single electron would occupy $|1\downarrow\rangle$ or its time-reversed partner and keep a stabilisation close to $\zeta/2$. In an axial field, complete quenching, down to a second-order energy, requires the open position, electron or hole, to be in the σ orbital. A field of lower symmetry that also separates the two π orbitals quenches a π electron as well.

## 3. The bond without spin-orbit coupling

In the model used here the axial field comes from the covalent bond alone. Use an independent-electron model with four orthonormal orbitals: the three p orbitals at energy zero and H 1s at energy $d$. Only $p_\sigma$ couples to H 1s, with matrix element $\beta\neq0$. Filled s shells are taken as inert. Repulsion and charge terms are taken as constants independent of $\zeta$, so the model addresses the change of bond energy caused by $\zeta$, not the bond energy itself.

The σ levels follow from $\varepsilon(\varepsilon-d)=\beta^2$:

$$\varepsilon_\pm=\tfrac12(d\pm R),\qquad R=\sqrt{d^2+4\beta^2}.$$

The π orbitals stay at zero. TlH has two electrons, both in the bonding orbital. HI has six, which fill the bonding and π orbitals and leave the antibonding orbital empty. The σ orbital that matters is thus the bonding one for TlH and the antibonding one for HI. Call it the near orbital and the other one remote. The distance of the near orbital from π is $-\varepsilon_-$ for TlH and $\varepsilon_+$ for HI, or

$$\Delta=\tfrac12(R+sd).$$

Its p weight $w$ is also needed. In an eigenvector with coefficients $c_h$ and $c_p$, the $p_\sigma$ row reads $\beta c_h=\varepsilon c_p$, so $w=\beta^2/(\beta^2+\varepsilon^2)$. Use $\varepsilon_+\varepsilon_-=-\beta^2$. For the bonding orbital,

$$w=\frac{-\varepsilon_+\varepsilon_-}{\varepsilon_-^2-\varepsilon_+\varepsilon_-}=\frac{\varepsilon_+}{\varepsilon_+-\varepsilon_-}=\frac{R+d}{2R}.$$

Exchanging the two levels gives $(R-d)/(2R)$ for the antibonding orbital. Together,

$$w=\tfrac12\left(1-\frac{sd}{R}\right).$$

The remote orbital has p weight $1-w$. If H 1s lies below the p level ($d<0$), the bonding orbital is mostly hydrogen and the antibonding orbital mostly p.

## 4. The bond with spin-orbit coupling

At $m_j=\tfrac12$ there are now three states: near σ with spin up, remote σ with spin up, and $|1\downarrow\rangle$. Spin-orbit coupling reaches the σ orbitals through their p parts alone. It does not couple them to each other, because $\langle0\uparrow|\mathbf l\cdot\mathbf s|0\uparrow\rangle=0$. With suitable phases, their couplings to π are

$$v=\zeta\sqrt{w/2},\qquad u=\zeta\sqrt{(1-w)/2}.$$

Measure energies from the near level. The remote level is then at $-sR$ and the π diagonal element is $-s\Delta-\zeta/2$. For coefficients $c_n,c_r,c_\pi$ and energy $E$,

$$vc_\pi=Ec_n,\qquad uc_\pi=(E+sR)c_r,$$
$$vc_n+uc_r-(s\Delta+\tfrac12\zeta)c_\pi=Ec_\pi .$$

No solution has $c_\pi=0$. The first two equations would then leave one σ coefficient different from zero, and the third could not be satisfied. So $c_\pi$ can be divided out:

$$\frac{v^2}{E}+\frac{u^2}{E+sR}-s\Delta-\frac{\zeta}{2}=E .$$

The near level is pushed down in TlH and up in HI. Set $E=sg$ with $g>0$ and multiply by $s$, using $s^2=1$:

$$g+\Delta+\frac{s\zeta}{2}=\frac{w\zeta^2}{2g}+\frac{(1-w)\zeta^2}{2(R+g)}.\tag{1}$$

For $g>0$ the left side rises with $g$. The right side falls from infinity to zero. There is therefore exactly one positive root, which is the lowest level of the block for TlH and the highest for HI. Multiplication by $g$ gives the equivalent form

$$g\left[\Delta+\frac{s\zeta}{2}+g-\frac{(1-w)\zeta^2}{2(R+g)}\right]=\frac{w\zeta^2}{2}.$$

It remains to show that these levels are the ones occupied in TlH and empty in HI. The competitor is $m_j=\tfrac32$, which on the original energy scale lies at $\zeta/2$.

- **TlH.** The lowest level of the block cannot exceed the diagonal element $-\zeta/2$ of $|1\downarrow\rangle$. It lies below the competitor, and its Kramers pair holds the two electrons.
- **HI.** The highest level of the block cannot lie below the expectation value in the atomic state $p_{3/2},m_j=\tfrac12$, which is $\zeta/2$. Equality is excluded, since that state contains $p_\sigma$, is coupled to H 1s and is not an eigenstate. The highest Kramers pair is thus the empty one.

The TlH energy changes by $-2g$. For HI, the energy is the trace over all eight spinors minus twice the highest level. The trace is $2d$ for any $\zeta$, so the energy again changes by $-2g$.

With the bond energy $D=E_{\rm atom}+E_{\rm H}-E_{\rm mol}$, spin-orbit coupling lowers the first term by $A$ and the last by $2g$. Hence $D(\zeta)=D(0)-A+2g$, and the loss $L=D(0)-D(\zeta)$ is

$$\boxed{L=A-2g},\qquad A=\begin{cases}\zeta&\text{TlH}\\ \zeta/2&\text{HI.}\end{cases}\tag{2}$$

This holds at fixed bond length. Let the bond length $\rho$ relax, and let $\rho_0$ be optimal without spin-orbit coupling. The best $D(\zeta,\rho)$ is at least $D(\zeta,\rho_0)$, so the relaxed loss cannot exceed $L(\rho_0)$.

## 5. The strong-bond limit

Let $\zeta\ll\Delta$. In the bracketed form of equation (1), $g$ and the remote term are both of order $\zeta^2$, so

$$g=\frac{w\zeta^2/2}{\Delta+s\zeta/2+O(\zeta^2)}=\frac{w\zeta^2}{2\Delta}-\frac{sw\zeta^3}{4\Delta^2}+O(\zeta^4).$$

Inserting this in equation (2) gives

$$L=A-\frac{w\zeta^2}{\Delta}+\frac{sw\zeta^3}{2\Delta^2}+O(\zeta^4).\tag{3}$$

At leading order two electrons (or holes), each with p weight $w$, recover $2w$ times the one-electron result $\zeta^2/(2\Delta)$ of section 2. For $w=\tfrac12$ the pair counts as one p electron or hole. The cubic term has opposite signs in the two molecules because spin-orbit coupling lowers $|1\downarrow\rangle$ by $\zeta/2$: towards the near σ level in TlH, away from it in HI.

The recovered energy $2g$ is a balance of two terms of opposite sign. By the Hellmann–Feynman theorem the spin-orbit expectation value in the molecule is

$$\langle H_{\rm so}\rangle=\zeta\frac{dE_{\rm mol}}{d\zeta}=-2\zeta\frac{dg}{d\zeta}\approx-\frac{2w\zeta^2}{\Delta}.$$

This is twice the net gain. The rest of the Hamiltonian must rise by $2\zeta\,dg/d\zeta-2g\approx w\zeta^2/\Delta$. To leading order, half of the spin-orbit energy pays for promotion from σ to π in TlH, or for moving hole character from σ* to π in HI.

If the remote orbital is dropped, equation (1) becomes quadratic:

$$g_2=\tfrac12\left[\sqrt{x^2+2w\zeta^2}-x\right],\qquad x=\Delta+\tfrac12s\zeta .$$

The omitted term on the right of equation (1) is positive and moves the root upwards, so $g>g_2>0$. It follows that

$$L<A-2g_2<A .$$

Within this model the loss never reaches the full atomic stabilisation.

## 6. The weak-bond limit

Is $L$ necessarily a loss? It is positive when $g<A/2$. The left side of equation (1) minus the right side increases with $g$ and vanishes at the root. So $g<A/2$ holds precisely when this difference is positive at $g=A/2$:

$$\Delta+\frac{s\zeta}{2}+\frac A2>\frac{w\zeta^2}{A}+\frac{(1-w)\zeta^2}{2R+A}.\tag{4}$$

For TlH, where $A=\zeta$, the last two terms on the left cancel:

$$\Delta>w\zeta+\frac{(1-w)\zeta^2}{2R+\zeta}.$$

For HI, where $A=\zeta/2$,

$$\Delta+\tfrac34\zeta>2w\zeta+\frac{(1-w)\zeta^2}{2R+\zeta/2}.$$

Now stretch the bond at $d=0$, so that $\beta\to0$, $w=\tfrac12$ and $R,\Delta\to0$. Equation (1) reduces to $g(g+s\zeta/2)=\zeta^2/2$, whose positive root is $g=\zeta$ for TlH and $g=\zeta/2$ for HI. In both cases $g=A$, so $L=-A$: the model reports a strengthening of the bond.

That result is spurious. The true limit is two neutral atoms, for which $L=0$. The model instead puts two electrons in Tl $p_{1/2}$, or two holes in I $p_{3/2}$, since nothing in it charges for the repulsion that opposes this. The sign of this artefact depends on $d$: for TlH at $d=-2$ eV both electrons end up on hydrogen and $L\to+A$. Neither a negative nor a positive $L$ from a weak bond is therefore a prediction. The formulas are meant for bonds near equilibrium, where a closed-shell mean-field description is reasonable.

## 7. Numbers for both molecules

Take $\zeta=0.6$ eV for both atoms, a round value of roughly the right size for each, and $\beta=-2$ eV. Put H 1s at $d=-2$ eV for TlH and at $d=0$ for HI. These are model parameters, so the results illustrate the mechanism and are not predicted bond energies.

**TlH** ($s=-1$, $A=0.6$ eV). The bond data are

$$R=\sqrt{4+16}=4.472\ \text{eV},\quad \Delta=\tfrac12(4.472+2)=3.236\ \text{eV},\quad w=\tfrac12\left(1-\tfrac{2}{4.472}\right)=0.276 .$$

Equation (3) gives

$$L\approx0.6-\frac{0.276\times0.36}{3.236}-\frac{0.276\times0.216}{2\times3.236^2}=0.6-0.0307-0.0028=0.566\ \text{eV}.$$

The numerical root of equation (1) is $g=0.0170$ eV. The molecule recovers $2g=0.034$ eV, and $L=0.566$ eV, about 55 kJ/mol.

**HI** ($s=+1$, $A=0.3$ eV). Here $R=4$ eV, $\Delta=2$ eV and $w=0.5$, so

$$L\approx0.3-\frac{0.5\times0.36}{2}+\frac{0.5\times0.216}{2\times4}=0.3-0.090+0.0135=0.2235\ \text{eV}.$$

The numerical root is $g=0.0389$ eV. The recovery is $2g=0.078$ eV, and $L=0.222$ eV, about 21 kJ/mol. The two-level bounds $A-2g_2$ are 0.5663 eV for TlH and 0.2230 eV for HI, each less than 0.001 eV above the full result of the model.

Condition (4) is met with a wide margin. For TlH, 3.24 eV stands against $0.166+0.027=0.19$ eV. For HI, 2.45 eV stands against $0.600+0.022=0.62$ eV.

Numerical diagonalisation of the molecular Hamiltonian also gives the energy balance:

- TlH: spin-orbit expectation value $-0.072$ eV, promotion $+0.038$ eV, net $-0.034$ eV.
- HI: spin-orbit expectation value $-0.144$ eV, promotion $+0.067$ eV, net $-0.078$ eV.

The ratio of spin-orbit energy to net gain is near 2, as in section 5. The π weight is just 0.6% in the bonding spinor of TlH and 1.6% in the antibonding spinor of HI. Small admixtures suffice because the energy gain is of order $\zeta^2/\Delta$, while the admixture is of order $\zeta^2/\Delta^2$.

With these parameters the model TlH loses 94% of its atomic stabilisation and the model HI 74%. To leading order the recovered fraction $2g/A$ is $w\zeta/\Delta$ for TlH and $2w\zeta/\Delta$ for HI, or 0.05 and 0.30 here. One factor of two between them comes from the smaller $A$ of iodine. The rest comes from the larger $w$ and smaller $\Delta$, which reflect the chosen values of $d$. This order does not carry over to the real molecules. Their lowest triplet excitation energies are about 2 eV for TlH and 5 eV for HI, the reverse of the $\Delta$ values used here. Two-component Hartree–Fock calculations with spin-orbit core potentials give a loss of 0.28 to 0.29 eV for HI and 0.42 to 0.48 eV for TlH, the ranges being the shift from a triple- to a double-zeta basis. Against the atomic values $A\approx0.31$ and $0.64$ eV from the fine-structure splittings, HI loses about 90% and TlH about 70%. The larger absolute loss in TlH has a simpler origin: at equal $\zeta$, a $p^1$ atom has twice as much to lose as a $p^5$ atom.

Varying $\zeta$ with the bond parameters fixed shows how the second-order recovery grows.

| $\zeta$ (eV) | $L$, TlH (eV) | $L$, HI (eV) |
|---|---|---|
| 0.3 | 0.292 | 0.129 |
| 0.6 | 0.566 | 0.222 |
| 1.2 | 1.047 | 0.328 |

The loss grows more slowly than $\zeta$, most visibly in HI. At $\zeta=1.2$ eV, HI loses 55% of its atomic stabilisation of 0.6 eV, against 86% at $\zeta=0.3$ eV. A large $\zeta$ in a real heavy atom goes together with different radial functions for $p_{1/2}$ and $p_{3/2}$, and this already applies to thallium. The assumption of a common radial function is then a limitation of the model, and a better description gives each spinor its own energy and its own coupling to hydrogen.
